# The Octupole of a Neutral Tetrahedral MX4 Precursor in a Point-Charge Model: verification in Python

```python
"""
Result under test: a neutral tetrahedral MX4 point-charge model (+4q at the
centre, -q on four ligands at distance d) has no dipole and no traceless
quadrupole. Its traceless octupole is Omega_xyz = -10 q d^3/(3 sqrt 3), and
its leading outside potential is -(20/sqrt 3) q d^3 nx ny nz / r^4.
Symbols: q ligand charge magnitude, d bond length, n unit vector to the
field point, r its distance from the centre. The Coulomb constant is 1 in
the tests; the example uses e, nm and eV. Neglected effects get crude estimates:
ligand dipoles, polarization by a probe charge, and thermal bending.
"""
import itertools
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar

SIGNS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
U = np.array(SIGNS) / np.sqrt(3)

# ---------- symbolic moments from their definitions ----------
qs, ds = sp.symbols("q d", positive=True)
shift = sp.symbols("s_x s_y s_z", real=True)


def delta(i, j):
    return 1 if i == j else 0


def symbolic_moments(centre_charge, origin):
    sites = [(centre_charge, [-o for o in origin])]
    for s in SIGNS:
        sites.append((-qs, [ds * s[i] / sp.sqrt(3) - origin[i]
                            for i in range(3)]))
    total = sp.expand(sum(c for c, _ in sites))
    dipole = [sp.expand(sum(c * x[i] for c, x in sites)) for i in range(3)]
    second, quad, octu = {}, {}, {}
    for i, j in itertools.product(range(3), repeat=2):
        second[i, j] = sp.expand(sum(c * x[i] * x[j] for c, x in sites))
        quad[i, j] = sp.expand(sum(
            c * (3 * x[i] * x[j] - delta(i, j) * sum(t * t for t in x)) / 2
            for c, x in sites))
    for i, j, k in itertools.product(range(3), repeat=3):
        octu[i, j, k] = sp.expand(sum(
            c * (5 * x[i] * x[j] * x[k] - sum(t * t for t in x)
                 * (x[i] * delta(j, k) + x[j] * delta(i, k)
                    + x[k] * delta(i, j))) / 2 for c, x in sites))
    return total, dipole, second, quad, octu


omega_formula = -10 * qs * ds**3 / (3 * sp.sqrt(3))
total, dipole, second, quad, octu = symbolic_moments(4 * qs, (0, 0, 0))
assert total == 0 and all(v == 0 for v in dipole)
assert all(v == 0 for v in quad.values())
for (i, j), value in second.items():
    assert sp.simplify(value + sp.Rational(4, 3) * qs * ds**2
                       * delta(i, j)) == 0
for index, value in octu.items():
    expected = omega_formula if len(set(index)) == 3 else 0
    assert sp.simplify(value - expected) == 0

# The neutral octupole is independent of origin; a charged one is not.
moved = symbolic_moments(4 * qs, shift)
assert all(sp.simplify(v) == 0 for v in moved[1])
assert all(sp.simplify(v) == 0 for v in moved[3].values())
assert all(sp.simplify(moved[4][key] - octu[key]) == 0 for key in octu)
charged = symbolic_moments(5 * qs, shift)
assert sp.simplify(charged[4][0, 1, 2] - omega_formula) != 0

# ---------- far potential by direct Coulomb sums in high precision ----------
mp.mp.dps = 60


def direct_potential(q, d, n, r, ligand_dipole=0):
    """Potential at r*n; each ligand may carry an outward point dipole."""
    point = [r * c for c in n]
    value = 4 * q / r
    for s in SIGNS:
        u = [mp.mpf(c) / mp.sqrt(3) for c in s]
        sep = [point[i] - d * u[i] for i in range(3)]
        dist = mp.sqrt(sum(c * c for c in sep))
        value += -q / dist
        value += ligand_dipole * sum(u[i] * sep[i]
                                     for i in range(3)) / dist**3
    return value


def octupole_potential(q, d, n, r):
    return -20 / mp.sqrt(3) * q * d**3 * n[0] * n[1] * n[2] / r**4


def hexadecapole_potential(q, d, n, r):
    fourth = sum(c**4 for c in n)
    return -q * d**4 * (mp.mpf(7) / 3 - mp.mpf(35) / 9 * fourth) / r**5


def unit(vector):
    length = mp.sqrt(sum(mp.mpf(c)**2 for c in vector))
    return [mp.mpf(c) / length for c in vector]


for direction in [(1, 2, 3), (-2, 1, 1), (1, 1, 1), (3, -1, 2)]:
    n = unit(direction)
    for q, d in [(mp.mpf(1), mp.mpf(1)), (mp.mpf("0.4"), mp.mpf("2.5"))]:
        r = mp.mpf(10)**6 * d
        full = direct_potential(q, d, n, r)
        third = octupole_potential(q, d, n, r)
        fourth = hexadecapole_potential(q, d, n, r)
        assert abs(full / third - 1) < mp.mpf("1e-4")
        assert abs((full - third) / fourth - 1) < mp.mpf("1e-3")
        p = mp.mpf("0.15") * q * d
        polar = direct_potential(q, d, n, r, p)
        changed = third * (1 - 3 * p / (q * d))
        assert abs(polar / changed - 1) < mp.mpf("1e-4")

# ---------- orientation averages of the octupole angular sum ----------
nodes, weights = np.polynomial.legendre.leggauss(12)
angles = 2 * np.pi * np.arange(24) / 24
mean = mean_square = 0.0
for c, w in zip(nodes, weights):
    s = np.sqrt(1 - c * c)
    grid = np.stack([s * np.cos(angles), s * np.sin(angles),
                     np.full(24, c)], axis=1)
    cosines = grid @ U.T
    p3_sum = np.sum((5 * cosines**3 - 3 * cosines) / 2, axis=1)
    mean += w * p3_sum.mean() / 2
    mean_square += w * (p3_sum**2).mean() / 2
rms_factor = 20 / np.sqrt(315)
assert abs(mean) < 1e-12
assert abs(np.sqrt(mean_square) - rms_factor) < 1e-12

# ---------- example inputs: rough, round values ----------
q, d, r, T = 0.4, 0.23, 0.60, 450.0
alpha_ligand, alpha_molecule = 0.0025, 0.012
wavenumber, ligand_mass = 100.0, 35.45
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
kT = const.k * T / const.e
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
omega_xyz = float(omega_formula.subs({qs: q, ds: d}))
bond, face = unit((1, 1, 1)), unit((-1, -1, -1))


def energies(n, distance):
    args = (mp.mpf(q), mp.mpf(d), n, mp.mpf(distance))
    return [coulomb * float(f(*args)) for f in
            (direct_potential, octupole_potential, hexadecapole_potential)]


bond_full, bond_oct, bond_hex = energies(bond, r)
face_full, face_oct, face_hex = energies(face, r)
remainder_bound = 4 * coulomb * q / r * (d / r)**5 / (1 - d / r)
assert abs(bond_full - bond_oct - bond_hex) < remainder_bound
assert abs(face_full - face_oct - face_hex) < remainder_bound
assert bond_full < 0 < face_full
rms_energy = coulomb * rms_factor * q * d**3 / r**4

# ---------- ligand polarization: full coupled linear equations ----------
# Undamped point dipoles are unreliable at bonding distance. The sign reversal
# they give here is not a prediction for a real molecule: Hartree-Fock
# calculations for HfCl4 keep the octupole sign of the fixed charges.
A = 4 - 3 * np.sqrt(6) / 8
B = 15 * np.sqrt(6) / 32


def solve_ligand_dipoles(alpha):
    positions = d * U
    matrix, field = np.eye(12), np.zeros(12)
    for i in range(4):
        field[3*i:3*i+3] += 4 * q * positions[i] / d**3
        for j in range(4):
            if i == j:
                continue
            sep = positions[i] - positions[j]
            dist = np.linalg.norm(sep)
            field[3*i:3*i+3] -= q * sep / dist**3
            tensor = (3 * np.outer(sep, sep) / dist**2
                      - np.eye(3)) / dist**3
            matrix[3*i:3*i+3, 3*j:3*j+3] -= alpha * tensor
    return np.linalg.solve(matrix, alpha * field).reshape(4, 3)


a = alpha_ligand / d**3
dipole_ratio = A * a / (1 + B * a)
assert np.allclose(solve_ligand_dipoles(alpha_ligand),
                   dipole_ratio * q * d * U, rtol=1e-10, atol=1e-13)
alpha_cancel = d**3 / (3 * A - B)
assert np.allclose(solve_ligand_dipoles(alpha_cancel), q * d / 3 * U,
                   rtol=1e-10, atol=1e-13)
polarized_factor = 1 - 3 * dipole_ratio

# ---------- polarization by the probe: charge-on-a-spring minimum ----------
# This takes the probe's field as uniform across the molecule, which holds only
# for r much larger than d. At 0.60 nm on the bond side, the same molecular
# polarizability shared among the ligands gives about -0.15 eV, which is larger
# in magnitude than the octupole energy.
spring_charge, test_alpha, test_r = 100.0, 1.0, 10.0


def spring_energy(x):
    elastic = spring_charge**2 * x * x / (2 * test_alpha)
    return elastic - spring_charge * x / (test_r * (test_r - x))


spring = minimize_scalar(spring_energy, bounds=(0, 1e-3), method="bounded",
                         options={"xatol": 1e-10})
assert abs(spring.fun / (-test_alpha / (2 * test_r**4)) - 1) < 1e-4
induction = -coulomb * alpha_molecule / (2 * r**4)

# ---------- thermal bending: closed form against sampled geometries ----------
frequency = 2 * np.pi * const.c * wavenumber * 100
stiffness = (ligand_mass * const.atomic_mass * frequency**2
             * (d * 1e-9)**2 / const.e)                    # eV/rad^2, metal fixed
tilt_component = np.sqrt(kT / stiffness)
thermal_dipole = q * d * np.sqrt(8 * kT / stiffness)
rng = np.random.default_rng(7)
samples = np.zeros((200000, 3))
for u in U:
    e1 = np.cross(u, [0.0, 0.0, 1.0])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(u, e1)
    tilt = rng.normal(0, tilt_component, (len(samples), 2))
    theta = np.linalg.norm(tilt, axis=1)[:, None]
    sideways = (tilt[:, :1] * e1 + tilt[:, 1:] * e2) / theta
    samples -= q * d * (np.cos(theta) * u + np.sin(theta) * sideways)
# Tolerance covers sampling noise and the small-angle approximation.
sampled_dipole = np.sqrt(np.mean(np.sum(samples**2, axis=1)))
assert abs(sampled_dipole / thermal_dipole - 1) < 0.01
sampled_axis = np.sqrt(np.mean((samples @ U[0])**2))
assert abs(sampled_axis / (thermal_dipole / np.sqrt(3)) - 1) < 0.015
thermal_energy = coulomb * thermal_dipole / (np.sqrt(3) * r**2)
crossover = np.sqrt(20 / 9 * q * d**3 * np.sqrt(3) / thermal_dipole)
cross_dipole = coulomb * thermal_dipole / (np.sqrt(3) * crossover**2)
assert abs(cross_dipole / abs(energies(bond, crossover)[1]) - 1) < 1e-10

# ---------- printed numbers ----------
print(f"ligand charge magnitude q = {q:.2f} e")
print(f"bond length d = {d:.2f} nm")
print(f"probe distance r = {r:.2f} nm, probe charge = +1 e")
print(f"temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"Coulomb constant e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"q d^3 = {q * d**3:.6f} e nm^3")
print(f"raw second moment xx = {-4 / 3 * q * d**2:.5f} e nm^2")
print(f"octupole Omega_xyz = {omega_xyz:.6f} e nm^3")
print(f"octupole Omega_xyz = {omega_xyz / bohr_nm**3:.2f} e a0^3")
print(f"octupole ratio for 10% longer bond = {1.1**3:.3f}")
print(f"bond approach: direct sum = {bond_full:.4f} eV")
print(f"bond approach: octupole term = {bond_oct:.4f} eV")
print(f"bond approach: next term (l=4) = {bond_hex:.4f} eV")
print(f"face approach: direct sum = {face_full:.4f} eV")
print(f"face approach: octupole term = {face_oct:.4f} eV")
print(f"face approach: next term (l=4) = {face_hex:.4f} eV")
print(f"bound on all terms beyond l=4 = {remainder_bound:.4f} eV")
for distance in (0.6, 1.2, 2.4, 4.8):
    full, third, _ = energies(bond, distance)
    print(f"octupole/direct on bond axis, r={distance:.1f} nm: "
          f"{third / full:.4f}")
print(f"rms octupole energy over orientations = {rms_energy:.4f} eV")
print(f"ligand polarizability volume = {alpha_ligand:.4f} nm^3")
print(f"field coefficients A = {A:.4f}, B = {B:.4f}")
print(f"alpha_L/d^3 = {a:.4f}")
print(f"induced ligand dipole / (q d) = {dipole_ratio:.4f}")
print(f"octupole factor with undamped point dipoles = {polarized_factor:.4f}")
print(f"ligand polarizability cancelling octupole = "
      f"{alpha_cancel:.5f} nm^3")
print(f"molecular polarizability volume = {alpha_molecule:.4f} nm^3")
print(f"probe-induced polarization energy, uniform field = {induction:.4f} eV")
print(f"|uniform-field polarization/octupole| on bond axis = "
      f"{abs(induction / bond_oct):.3f}")
print(f"bending wavenumber = {wavenumber:.0f} cm^-1")
print(f"bending quantum = {const.hbar * frequency / const.e:.4f} eV")
print(f"ligand mass = {ligand_mass:.2f} u")
print(f"tilt stiffness = {stiffness:.3f} eV/rad^2")
print(f"rms tilt per component = {np.degrees(tilt_component):.2f} degrees")
print(f"rms thermal dipole, formula = {thermal_dipole:.5f} e nm")
print(f"rms thermal dipole, sampled = {sampled_dipole:.5f} e nm")
print(f"rms thermal dipole energy at probe = {thermal_energy:.4f} eV")
print(f"distance where dipole rms equals octupole = {crossover:.3f} nm")
print("success")
```

It prints:

```
ligand charge magnitude q = 0.40 e
bond length d = 0.23 nm
probe distance r = 0.60 nm, probe charge = +1 e
temperature = 450 K, kT = 0.0388 eV
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
q d^3 = 0.004867 e nm^3
raw second moment xx = -0.02821 e nm^2
octupole Omega_xyz = -0.009366 e nm^3
octupole Omega_xyz = -63.21 e a0^3
octupole ratio for 10% longer bond = 1.331
bond approach: direct sum = -0.1486 eV
bond approach: octupole term = -0.1202 eV
bond approach: next term (l=4) = -0.0215 eV
face approach: direct sum = 0.0956 eV
face approach: octupole term = 0.1202 eV
face approach: next term (l=4) = -0.0215 eV
bound on all terms beyond l=4 = 0.0515 eV
octupole/direct on bond axis, r=0.6 nm: 0.8085
octupole/direct on bond axis, r=1.2 nm: 0.9129
octupole/direct on bond axis, r=2.4 nm: 0.9566
octupole/direct on bond axis, r=4.8 nm: 0.9780
rms octupole energy over orientations = 0.0609 eV
ligand polarizability volume = 0.0025 nm^3
field coefficients A = 3.0814, B = 1.1482
alpha_L/d^3 = 0.2055
induced ligand dipole / (q d) = 0.5123
octupole factor with undamped point dipoles = -0.5369
ligand polarizability cancelling octupole = 0.00150 nm^3
molecular polarizability volume = 0.0120 nm^3
probe-induced polarization energy, uniform field = -0.0667 eV
|uniform-field polarization/octupole| on bond axis = 0.555
bending wavenumber = 100 cm^-1
bending quantum = 0.0124 eV
ligand mass = 35.45 u
tilt stiffness = 6.896 eV/rad^2
rms tilt per component = 4.30 degrees
rms thermal dipole, formula = 0.01951 e nm
rms thermal dipole, sampled = 0.01947 e nm
rms thermal dipole energy at probe = 0.0451 eV
distance where dipole rms equals octupole = 0.980 nm
success
```
